# Activation-energy uncertainty from oxidation rates at two temperatures: verification in Python

```python
"""
Result under test: an activation energy E found from rate constants at only
two temperatures T1 < T2, each with an independent relative error s (one
standard deviation), has the standard deviation
    sigma_E = sqrt(2) * s * kB * T1 * T2 / (T2 - T1),
about 0.18 eV for 1173 K, 1273 K and s = 0.10.
Symbols: kB Boltzmann constant (eV/K); B parabolic rate constant (nm^2/h);
A linear-growth length (nm); oxide growth law dx/dt = B / (A + 2 x).
Material parameters are rough typical values for dry oxidation of silicon.
"""
import math
import numpy as np
from scipy import constants
from scipy.integrate import quad

kB = constants.k / constants.e
T1, T2 = 1173.0, 1273.0
s = 0.10
E_true = 1.2          # eV, parabolic constant
E_linear = 2.0        # eV, linear constant B/A
B_ref = 1.0e4         # nm^2/h at T2
A_ref = 165.0         # nm at T2


def rate(T, E=E_true):
    return B_ref * np.exp(-E / kB * (1 / T - 1 / T2))


def length_A(T):
    linear_constant = rate(T2) / A_ref * np.exp(-E_linear / kB * (1 / T - 1 / T2))
    return rate(T) / linear_constant


def fit(k1, k2, Ta=T1, Tb=T2):
    """Solve ln k = ln k0 - E/(kB T) at two temperatures for ln k0 and E."""
    matrix = np.array([[1.0, -1 / (kB * Ta)], [1.0, -1 / (kB * Tb)]])
    logs = np.log(np.array(np.broadcast_arrays(k1, k2)).reshape(2, -1))
    return np.linalg.solve(matrix, logs)


def fit_E(k1, k2, Ta=T1, Tb=T2):
    return float(fit(k1, k2, Ta, Tb)[1][0])


def spread(function, dimensions):
    """Standard deviation of function(z1, z2, ...) for standard normal z."""
    nodes, weights = np.polynomial.hermite_e.hermegauss(12)
    weights = weights / weights.sum()
    z = [g.ravel() for g in np.meshgrid(*[nodes] * dimensions, indexing="ij")]
    w = np.ones_like(z[0])
    for g in np.meshgrid(*[weights] * dimensions, indexing="ij"):
        w = w * g.ravel()
    values = function(*z)
    mean = np.sum(w * values)
    return math.sqrt(np.sum(w * (values - mean) ** 2))


def close(a, b, relative):
    assert abs(a - b) <= relative * abs(b), (a, b)


k1, k2 = rate(T1), rate(T2)
inverse_gap = 1 / T1 - 1 / T2
lever = kB * T1 * T2 / (T2 - T1)
sigma_E = math.sqrt(2) * s * lever

# Closed form for E against the known energy that generated the rates
close(lever * math.log(k2 / k1), E_true, 1e-10)
close(fit_E(k1, k2), E_true, 1e-10)

# Spread of the fitted energy; the first-order formula errs by about 5 s^2/4
full_sigma = spread(lambda a, b: fit(k1 * (1 + s * a), k2 * (1 + s * b))[1], 2)
close(full_sigma, sigma_E, 0.02)
close(full_sigma, sigma_E * math.sqrt(1 + 2.5 * s**2), 0.002)
small = 0.01
small_sigma = spread(
    lambda a, b: fit(k1 * (1 + small * a), k2 * (1 + small * b))[1], 2)
close(small_sigma, math.sqrt(2) * small * lever, 3e-4)
for other_E in (0.5, 3.0):
    other_sigma = spread(lambda a, b: fit(
        rate(T1, other_E) * (1 + s * a), rate(T2, other_E) * (1 + s * b))[1], 2)
    close(other_sigma, full_sigma, 1e-8)

# Hard limits of +-10 percent, searched over the whole square of errors
errors = np.linspace(-s, s, 41)
e1, e2 = [g.ravel() for g in np.meshgrid(errors, errors)]
worst_search = np.max(np.abs(fit(k1 * (1 + e1), k2 * (1 + e2))[1] - E_true))
worst = lever * math.log((1 + s) / (1 - s))
close(worst_search, worst, 1e-8)

# A common factor cancels
close(fit_E(1.1 * k1, 1.1 * k2), E_true, 1e-10)

# Prediction at another temperature, and the prefactor
T_use = 1073.0
w1 = (1 / T_use - 1 / T2) / inverse_gap
w2 = 1 - w1
sigma_use = s * math.hypot(w1, w2)


def predicted_log(a, b):
    log_k0, E = fit(k1 * (1 + s * a), k2 * (1 + s * b))
    return log_k0 - E / (kB * T_use)


close(spread(predicted_log, 2), sigma_use, 0.02)
sigma_log_k0 = s * math.hypot(1 / T2, 1 / T1) / inverse_gap
close(spread(lambda a, b: fit(k1 * (1 + s * a), k2 * (1 + s * b))[0], 2),
      sigma_log_k0, 0.02)
naive_use = math.hypot(sigma_log_k0, sigma_E / (kB * T_use))

# Wider temperature window
Ta, Tb = 1073.0, 1373.0
sigma_wide = math.sqrt(2) * s * kB * Ta * Tb / (Tb - Ta)
close(spread(lambda a, b: fit(rate(Ta) * (1 + s * a),
                              rate(Tb) * (1 + s * b), Ta, Tb)[1], 2),
      sigma_wide, 0.02)

# Independent repeats and the 95 percent interval, by random sampling
target = 0.05
repeats = math.ceil((sigma_E / target) ** 2)
random = np.random.default_rng(7)
trials = 100000
logs1 = np.log(k1 * (1 + s * random.standard_normal((trials, repeats))))
logs2 = np.log(k2 * (1 + s * random.standard_normal((trials, repeats))))
averaged = fit(np.exp(logs1.mean(axis=1)), np.exp(logs2.mean(axis=1)))[1]
sigma_repeats = sigma_E / math.sqrt(repeats)
close(float(np.std(averaged)), sigma_repeats, 0.025)
single = fit(np.exp(logs1[:, 0]), np.exp(logs2[:, 0]))[1]
half_95 = 1.96 * sigma_E
coverage = float(np.mean(np.abs(single - E_true) < half_95))
assert abs(coverage - 0.95) < 0.01

# Temperature errors: true temperatures differ from those used in the fit
dT = 2.0
sigma_temperature = E_true * dT * math.hypot(T1**-2, T2**-2) / inverse_gap
close(spread(lambda a, b: fit(rate(T1 + dT * a), rate(T2 + dT * b))[1], 2),
      sigma_temperature, 0.01)
sigma_total = math.hypot(sigma_E, sigma_temperature)
close(spread(lambda a, b, c, d: fit(rate(T1 + dT * c) * (1 + s * a),
                                    rate(T2 + dT * d) * (1 + s * b))[1], 4),
      sigma_total, 0.02)
common_shift = -E_true * dT * (1 / T1 + 1 / T2)
close(fit_E(rate(T1 + dT), rate(T2 + dT)) - E_true, common_shift, 0.01)


# Extraction of B from film thickness, using integrated growth times
def growth_time(x, T, start=0.0):
    return quad(lambda y: (length_A(T) + 2 * y) / rate(T), start, x)[0]


def two_thickness_B(T, xa, xb, start):
    ta, tb = growth_time(xa, T, start), growth_time(xb, T, start)
    return (xb - xa) / (tb / xb - ta / xa)


def three_thickness_B(T, thicknesses, start):
    x = np.array(thicknesses)
    times = np.array([growth_time(v, T, start) for v in x])
    coefficients = np.linalg.solve(np.column_stack([x**2, x, np.ones(3)]), times)
    return 1 / coefficients[0]


A1, A2 = length_A(T1), length_A(T2)
xa, xb, x_start = 100.0, 200.0, 20.0
time1, time2 = growth_time(xb, T1), growth_time(xb, T2)
bias_linear = lever * math.log((1 + A1 / xb) / (1 + A2 / xb))
close(fit_E(xb**2 / time1, xb**2 / time2) - E_true, bias_linear, 1e-6)
close(fit_E(two_thickness_B(T1, xa, xb, 0.0),
            two_thickness_B(T2, xa, xb, 0.0)), E_true, 1e-7)
c1, c2 = x_start**2 + A1 * x_start, x_start**2 + A2 * x_start
bias_start = lever * math.log((1 + c1 / (xa * xb)) / (1 + c2 / (xa * xb)))
close(fit_E(two_thickness_B(T1, xa, xb, x_start),
            two_thickness_B(T2, xa, xb, x_start)) - E_true, bias_start, 1e-6)
E_three = fit_E(three_thickness_B(T1, [xa, 150.0, xb], x_start),
                three_thickness_B(T2, [xa, 150.0, xb], x_start))
close(E_three, E_true, 1e-7)

# The headline claim
assert round(sigma_E, 2) == 0.18

print(f"Boltzmann constant: {kB:.6e} eV/K")
print(f"temperatures T1, T2: {T1:.0f}, {T2:.0f} K")
print(f"relative error of each rate s: {s:.2f}")
print(f"1/T1 - 1/T2: {inverse_gap:.4e} 1/K")
print(f"lever L: {lever:.4f} eV")
print(f"error of ln(k2/k1): {math.sqrt(2) * s:.4f}")
print(f"sigma_E, first order: {sigma_E:.4f} eV")
print(f"sigma_E, converted: {sigma_E * constants.e * constants.N_A / 1e3:.2f} kJ/mol")
print(f"sigma_E, full quadrature: {full_sigma:.4f} eV")
print(f"largest error for hard limits: {worst:.4f} eV")
print(f"95 percent half-width: {half_95:.3f} eV")
print(f"sampled coverage of that interval: {100 * coverage:.1f} percent")
print(f"example activation energy of B: {E_true:.2f} eV")
print(f"sigma_E / E: {100 * sigma_E / E_true:.1f} percent")
print(f"B at T1: {k1:.0f} nm^2/h")
print(f"B at T2: {k2:.0f} nm^2/h")
print(f"ratio B(T2)/B(T1): {k2 / k1:.4f}")
print(f"prediction temperature: {T_use:.0f} K")
print(f"weights w1, w2: {w1:.3f}, {w2:.3f}")
print(f"error of predicted ln B: {sigma_use:.3f}")
print(f"same, correlation wrongly ignored: {naive_use:.2f}")
print(f"error of ln k0: {sigma_log_k0:.3f}")
print(f"one-sigma factor in k0: {math.exp(sigma_log_k0):.2f}")
print(f"wider window: {Ta:.0f} to {Tb:.0f} K")
print(f"sigma_E in wider window: {sigma_wide:.4f} eV")
print(f"target sigma_E: {target:.2f} eV")
print(f"repeats needed at each temperature: {repeats}")
print(f"sigma_E with these repeats: {sigma_repeats:.4f} eV")
print(f"temperature error: {dT:.1f} K")
print(f"its sigma_E if independent: {sigma_temperature:.4f} eV")
print(f"total sigma_E with it: {sigma_total:.4f} eV")
print(f"shift of E from common offset: {common_shift:.4f} eV")
print(f"activation energy of B/A: {E_linear:.2f} eV")
print(f"A at T1, T2: {A1:.0f}, {A2:.0f} nm")
print(f"film thickness: {xb:.0f} nm")
print(f"growth time from bare surface at T1, T2: {time1:.1f}, {time2:.1f} h")
print(f"x^2/t at T1, T2: {xb**2 / time1:.0f}, {xb**2 / time2:.0f} nm^2/h")
print(f"bias of E from using x^2/t: {bias_linear:.3f} eV")
print(f"two thicknesses xa, xb: {xa:.0f}, {xb:.0f} nm")
print(f"effective initial oxide: {x_start:.0f} nm")
print(f"c at T1, T2: {c1:.0f}, {c2:.0f} nm^2")
print(f"bias of E from ignoring initial oxide: {bias_start:.3f} eV")
print(f"E from three thicknesses: {E_three:.4f} eV")
print("checks complete")
```

Running it gives:

```
Boltzmann constant: 8.617333e-05 eV/K
temperatures T1, T2: 1173, 1273 K
relative error of each rate s: 0.10
1/T1 - 1/T2: 6.6969e-05 1/K
lever L: 1.2868 eV
error of ln(k2/k1): 0.1414
sigma_E, first order: 0.1820 eV
sigma_E, converted: 17.56 kJ/mol
sigma_E, full quadrature: 0.1843 eV
largest error for hard limits: 0.2582 eV
95 percent half-width: 0.357 eV
sampled coverage of that interval: 94.5 percent
example activation energy of B: 1.20 eV
sigma_E / E: 15.2 percent
B at T1: 3935 nm^2/h
B at T2: 10000 nm^2/h
ratio B(T2)/B(T1): 2.5410
prediction temperature: 1073 K
weights w1, w2: 2.186, -1.186
error of predicted ln B: 0.249
same, correlation wrongly ignored: 2.62
error of ln k0: 1.731
one-sigma factor in k0: 5.65
wider window: 1073 to 1373 K
sigma_E in wider window: 0.0598 eV
target sigma_E: 0.05 eV
repeats needed at each temperature: 14
sigma_E with these repeats: 0.0486 eV
temperature error: 2.0 K
its sigma_E if independent: 0.0342 eV
total sigma_E with it: 0.1852 eV
shift of E from common offset: -0.0039 eV
activation energy of B/A: 2.00 eV
A at T1, T2: 307, 165 nm
film thickness: 200 nm
growth time from bare surface at T1, T2: 25.8, 7.3 h
x^2/t at T1, T2: 1552, 5479 nm^2/h
bias of E from using x^2/t: 0.423 eV
two thicknesses xa, xb: 100, 200 nm
effective initial oxide: 20 nm
c at T1, T2: 6545, 3700 nm^2
bias of E from ignoring initial oxide: 0.146 eV
E from three thicknesses: 1.2000 eV
checks complete
```
